# Layer-Count Fluctuations in Nanowires Fed by a Depleting Droplet

A self-catalysed GaAs nanowire grows under a liquid Ga droplet containing $n$ dissolved As atoms. Each new layer starts from one nucleus, spreads across the wire and removes $M$ As atoms. Between nucleations the beam refills the droplet at a steady rate of $r$ layers' worth of As per second. How does this depletion affect the next nucleation, and how does the number of layers fluctuate?

The droplet keeps its shape, As does not desorb, and a nucleated layer is completed at once. Let $n_0$ be the content at which the nucleation rate equals $r$. Define $y=(n-n_0)/M$, the content measured in layers, and measure time $t$ in refill periods $1/r$. Then $y$ rises at unit speed and falls by one at each nucleation.

## (a) How strongly does content control nucleation?

**Question.** A nucleus of $i$ GaAs pairs costs $G(i)=-i\Delta\mu+b\sqrt i$. Find the logarithmic slope of the nucleation rate with respect to $y$ at $n_0$.

**Solution.** The driving force per pair is $\Delta\mu$. For a circular nucleus with area $s$ per pair, height $d$ and edge energy $\gamma$ per unit side area, the perimeter is $2\sqrt{\pi si}$, so $b=2\sqrt{\pi s}\,d\gamma$. Setting $G'(i)=-\Delta\mu+b/(2\sqrt i)=0$ gives
$$i_*=\left(\frac{b}{2\Delta\mu}\right)^2,\qquad G_*=-\frac{b^2}{4\Delta\mu}+\frac{b^2}{2\Delta\mu}=\frac{b^2}{4\Delta\mu}.$$

In a dilute ideal solution, $\Delta\mu=\Delta\mu_0+kT\ln(n/n_0)$. Attachment to the critical nucleus is proportional to $n\sqrt{i_*}\propto n/\Delta\mu$. The Zeldovich factor is proportional to $|G''(i_*)|^{1/2}\propto i_*^{-3/4}\propto\Delta\mu^{3/2}$. Hence the rate is $J\propto n\,\Delta\mu^{1/2}e^{-G_*/kT}$.

Since $dG_*/d\Delta\mu=-b^2/(4\Delta\mu^2)=-i_*$ and $d\Delta\mu/d\ln n=kT$,
$$\frac{d\ln J}{d\ln n}=1+\frac{kT}{2\Delta\mu}+i_*.$$
At $n_0$, $d\ln n/dy=M/n_0$, so the slope is
$$\beta=\frac{M}{n_0}\left(i_*+1+\frac{kT}{2\Delta\mu_0}\right).$$

Below, $\ln J$ is replaced by its tangent, giving the dimensionless rate $h(y)=e^{\beta y}$. One event multiplies this rate by $e^{-\beta}$: the next nucleation is suppressed, not forbidden, and one period of refilling without another event restores the rate.

## (b) What does stationarity require?

**Question.** Find the balance equation for the stationary density $p(y)$, and the correlation between an event and another immediately after it.

**Solution.** Refilling carries a flux $p(y)$ upward through level $y$. An event crosses this level downward if it starts between $y$ and $y+1$. Therefore
$$p(y)=\int_y^{y+1}h(z)p(z)\,dz. \tag{1}$$
Integrating over $y$ counts each $z$ over a unit interval, so $E\,h=1$. Adding (1) at $y+k$ for all integers $k$ gives $\sum_kp(y+k)=1$: the phase $y$ modulo 1 is uniform.

Let $\varphi(s)=E\,e^{sy}$. Multiply (1) by $e^{sy}$, integrate, and exchange the integrals:
$$\varphi(s)=\int h(z)p(z)\int_{z-1}^{z}e^{sy}dy\,dz=\frac{1-e^{-s}}s\,\varphi(s+\beta). \tag{2}$$
Starting from $\varphi(\beta)=E\,h=1$, this also shows that all positive exponential moments are finite.

An event at $y$ has rate $h(y)$ and leaves the rate $h(y-1)$. The pair correlation, normalized to one for independent events, is
$$g_2(0^+)=E[h(y)h(y-1)]=e^{-\beta}\varphi(2\beta).$$
Equation (2) at $s=\beta$ gives $\varphi(2\beta)=\beta/(1-e^{-\beta})$, hence
$$g_2(0^+)=\frac{\beta}{e^\beta-1}<1.$$
The inequality follows from $e^\beta>1+\beta$. This exceeds $e^{-\beta}$ because events occur preferentially in well-filled droplets.

## (c) How much does the content fluctuate?

**Question.** Find the mean and variance $\sigma^2$ of $y$.

**Solution.** Put $K=\ln\varphi$. Equation (2) becomes
$$K(s+\beta)-K(s)=g(s),\qquad g(s)=\ln\frac{s}{1-e^{-s}}. \tag{3}$$
A cumulant function is convex, so its slope lies between neighbouring chords:
$$g(s-\beta)\le\beta K'(s)\le g(s),\qquad s>\beta.$$
Both bounds approach $\ln s$, so $\beta K'(s)-\ln s\to0$. Differentiating (3) and iterating gives
$$K'(s)=\lim_{m\to\infty}\left[\frac{\ln(s+m\beta)}\beta-\sum_{k=0}^{m-1}g'(s+k\beta)\right]. \tag{4}$$

Here $g'(s)=1/s-1/(e^s-1)$ and $g'(0)=1/2$. At $s=0$, using $\sum_{k=1}^{m-1}1/k-\ln m\to\gamma_E$, Euler's constant, one finds
$$E\,y=\frac{\ln\beta-\gamma_E}{\beta}-\frac12+\sum_{k\ge1}\frac1{e^{k\beta}-1}.$$

Differentiate (4) once more. The logarithm contributes $1/[\beta(s+m\beta)]\to0$, and the series of second derivatives converges uniformly on bounded intervals because its terms fall as $1/k^2$. With $f=-g''$,
$$\sigma^2=\sum_{k\ge0}f(k\beta),\qquad f(s)=\frac1{s^2}-\frac1{4\sinh^2(s/2)},\quad f(0)=\frac1{12}. \tag{5}$$

For small $\beta$ a different sum is useful. The expansion $1/[4\sinh^2(s/2)]=\sum_{j\in\mathbb Z}(s-2\pi ij)^{-2}$ (here $i^2=-1$) gives, after pairing $\pm j$ and writing $a_j=2\pi j$,
$$f(s)=\sum_{j\ge1}\frac{2(a_j^2-s^2)}{(a_j^2+s^2)^2}
=2\int_0^\infty\frac{\omega\cos\omega s}{e^{2\pi\omega}-1}\,d\omega.$$
The second form uses $\int_0^\infty\omega e^{-a\omega}\cos\omega s\,d\omega=(a^2-s^2)/(a^2+s^2)^2$ and a geometric sum. Thus the Fourier transform of $f$ is $\hat f(\omega)=2\pi\omega/(e^{2\pi\omega}-1)$ for $\omega>0$, with $\hat f(0)=1$.

Since $f$ is even, the sum in (5) is $\frac12[f(0)+\sum_{k\in\mathbb Z}f(k\beta)]$. Poisson summation, $\sum_kf(k\beta)=\beta^{-1}\sum_j\hat f(2\pi j/\beta)$, yields
$$\sigma^2=\frac1{24}+\frac1{2\beta}\left[1+2\sum_{j\ge1}\frac{x_j}{e^{x_j}-1}\right],\qquad x_j=\frac{4\pi^2j}{\beta}. \tag{6}$$
For weak feedback $\sigma^2\approx1/(2\beta)$. For strong feedback (5) tends to $1/12$, the variance of a regular sawtooth of unit height.

## (d) Is the count sub-Poissonian at every time?

**Question.** Start counting at a random moment of the stationary state. Show that $\mathrm{Var}\,N(t)<t$ for every $t>0$. A Poisson count with the same mean has variance $t$.

**Solution.** The proof compares droplets just after an event with typical droplets.

*The density has one peak.* Start from
$$p_0(y)=e^{\beta y}\exp(-e^{\beta y}/\beta),$$
which is log-concave. Repeatedly multiply by $h$, average over $[y,y+1]$ as in (1), and normalize. Multiplication by an exponential preserves log-concavity, as does convolution with a uniform density. If $K_m$ is the cumulant function after $m$ steps, then
$$K_m'(s)=K_0'(s+m\beta)-\sum_{k=0}^{m-1}g'(s+k\beta).$$
Here $K_0(s)=\ln\Gamma(1+s/\beta)+(s/\beta)\ln\beta$, so $K_0'(s)-\ln(s)/\beta\to0$. The limit is therefore (4), uniformly on bounded intervals. The limiting law obeys (1) up to a constant factor. That factor is one, since another value would add a constant to $g$ in (3) and contradict $\beta K'-\ln s\to0$. So the stationary law exists, and $p$ is log-concave with a single peak.

*An event leaves a poorer droplet.* Just after an event the density is $h(y+1)p(y+1)$. Adding (1) at successive unit steps gives
$$P_{\rm post}(Y>y)=\sum_{k\ge1}p(y+k),\qquad
P_{\rm post}(Y\le y)=\sum_{k\ge0}p(y-k).$$
To the right of the peak $p$ decreases, so $p(y+k)\le\int_{y+k-1}^{y+k}p\,dz$ and the first sum is at most $P(Y>y)$. To the left $p$ increases, so $p(y-k)\ge\int_{y-k-1}^{y-k}p\,dz$ and the second sum is at least $P(Y\le y)$. At every level, the post-event droplet is thus no more likely than a typical one to exceed that level. Its mean is $K'(\beta)-1=K'(0)+g'(0)-1=E\,y-\frac12$, half a layer lower.

*A fuller droplet yields more layers.* Take two droplets with initial contents $y<y'$. While their counts agree, the fuller has the higher rate. Let each event in the poorer droplet coincide with one in the fuller, which also has additional events of its own. Once the fuller leads in count, let the two evolve independently until the counts agree again; the original content difference has then returned. Each droplet keeps its correct statistics, and the poorer one never leads. Hence $E_yN(t)$ increases with $y$, strictly for $t>0$, because the fuller droplet has a positive chance of ending ahead.

*The variance follows.* An event at time $t$ changes $N^2$ by $2N+1$. Events have unit mean rate, and by stationarity the mean count preceding an event within a window $t$ equals the mean count following one. Thus
$$\frac{d}{dt}E\,N^2=1+2E_{\rm post}N(t).$$
Since $E\,N=t$, subtracting $d(t^2)/dt=2t$ gives
$$\frac{d}{dt}\mathrm{Var}\,N=1+2\left[E_{\rm post}N(t)-t\right]<1.$$
The bracket is negative because the post-event contents are lower and $E_yN(t)$ increases with $y$. Integration from zero gives $\mathrm{Var}\,N(t)<t$.

## (e) What happens in a long wire?

**Question.** Find the late-time variance and its limits.

**Solution.** Content gained equals refill minus layers grown:
$$N(t)=t-[y(t)-y(0)].$$
With $C(t)=\mathrm{Cov}[y(0),y(t)]$,
$$\mathrm{Var}\,N(t)=2\sigma^2-2C(t)\le4\sigma^2,$$
because $|C|\le\sigma^2$. A run of early nucleations must be repaid by later delays, so the variance stays bounded.

The covariance need not vanish at late times. Events change $y$ by integers, so the phase of $y-t$ modulo 1 is conserved. At fixed phase, the integer part relaxes to its stationary law: sampled once per period, it can reach every integer without a forced cycle. Let $m(u)$ be the mean content at phase $u$. Then
$$C(t)\to\int_0^1m(u)m(u+t)\,du-(E\,y)^2.$$
Averaging over one period of $t$ replaces $m(u+t)$ by $E\,y$ and gives zero. The period-averaged late variance is therefore
$$2\sigma^2=\frac1\beta+\frac1{12}+\frac2\beta\sum_{j\ge1}\frac{x_j}{e^{x_j}-1}.$$

For weak feedback, linearizing $h$ gives $C(t)\approx\sigma^2e^{-\beta t}$ and $\mathrm{Var}\,N\approx(1-e^{-\beta t})/\beta$. At fixed $t$ this tends to $t$ as $\beta\to0$, the Poisson result. For very strong feedback, events are equally spaced with a random starting phase. If $q$ is the fractional part of $t$, the count takes its higher possible value with probability $q$, so the variance is $q(1-q)$. Its period average is $1/6$, twice the sawtooth variance.

## (f) What does this mean for a GaAs nanowire?

**Question.** Evaluate the result for radius $20$ nm, contact angle $130^\circ$, temperature $873$ K and one layer per second. As illustrative inputs, take 1% As in the droplet, $\Delta\mu_0=0.25$ eV and $\gamma=0.45$ J/m². Estimate what the ideal model omits.

**Solution.** The area per GaAs pair is $0.1382$ nm², so $M=\pi(20)^2/0.1382\approx9090$ atoms. The droplet is a spherical cap of volume $\pi R^3(1-\cos\theta)^2(2+\cos\theta)/(3\sin^3\theta)=6.83\times10^4$ nm³, where $R$ is the wire radius and $\theta$ the contact angle. At 52 atoms/nm³ (liquid Ga near its melting point; at 873 K the density is nearer 49.5, which would give $\beta\approx1.88$ and a late variance of about $0.615$ layers²) it holds $3.55\times10^6$ atoms, hence $n_0\approx35\,500$, or $3.904$ layers. With $b=1.2075$ eV,
$$i_*=\left(\frac{1.2075}{0.50}\right)^2=5.83,\qquad
\beta=\frac{5.83+1+0.15}{3.904}=1.79.$$

One event reduces the nucleation rate to $e^{-1.79}=0.167$ of its previous value. Averaged over the contents at which events occur, $g_2(0^+)=0.359$. The late variance is $1/1.7884+1/12=0.642$ layers²; the remaining series is negligible here.

Direct simulation of 150,000 wires, drawing each waiting time from the model, tests the count variance. The calculated column is $2\sigma^2-2C(t)$, evaluated numerically on a fine grid of contents. The control has $\beta=10^{-6}$, so depletion has practically no effect on its rate.

| $t$ (periods) | Calculated | Simulated | Control |
|---:|---:|---:|---:|
| 0.5 | 0.360 | 0.361 | 0.501 |
| 1 | 0.524 | 0.525 | 1.004 |
| 2 | 0.622 | 0.622 | 2.003 |
| 10 | 0.642 | 0.643 | 9.96 |

The variance has nearly saturated after two layers, while the control remains Poissonian within sampling error. After 100 layers of height $0.326$ nm, the ideal length scatter is $\sqrt{0.642}\times0.326=0.26$ nm, against $10\times0.326=3.3$ nm for Poisson growth. This figure counts from a random moment of the stationary state, so it includes the spread of the starting content. If all droplets start with the same content, only the spread of $y(t)$ remains in $N(t)=t-y(t)+y(0)$; the late variance is then about $0.32$ layers² here, or $0.18$ nm.

**Curvature of the nucleation law.** Below $n_0$ the slope of $\ln J$ is steeper, since both $1/n$ and $i_*$ increase. Using the full law, removing one layer from $n_0$ reduces the rate to $0.107$ rather than $0.167$ of its value. The late variance changes much less, from $0.642$ to $0.633$ layers².

**Desorption.** Suppose As$_2$ loss at $n_0$ is 0.3 of the incorporated flux and varies as $n^2$, with the supply raised to compensate. A content excess $\delta$ now decays through desorption at rate $\kappa$ as well as through nucleation. With $\xi$ the random part of the event rate,
$$\dot N-1=\beta\delta+\xi,\qquad \dot\delta=-\kappa\delta-(\dot N-1).$$
For slow fluctuations $\dot\delta\approx0$, so $\delta=-\xi/(\kappa+\beta)$ and $\dot N-1=\kappa\xi/(\kappa+\beta)$. The variance then grows per layer by about $[\kappa/(\kappa+\beta)]^2$. Desorption erases part of the memory, so boundedness is lost. The loss $0.3(n/n_0)^2$ has slope $\kappa=2(0.3)M/n_0=0.6/3.904=0.154$ at $n_0$, so this estimate is $0.0063$ per layer. The numerical solution of the nonlinear model gives $0.0060$.

**Arrival noise.** If As arrives as independent As$_4$ molecules, each supplies $4/M$ layer and $M/4$ are needed per layer. The added variance is $(4/M)^2(M/4)=4/M=0.00044$ per layer. Adding both contributions over 100 layers gives $0.64+0.60+0.04\approx1.3$ layers², or roughly $0.37$ nm of length scatter. This sum neglects the changes that desorption makes to the first and last terms. Desorption also narrows the content distribution, and allowing for this lowers the total to about $1.2$ layers², or $0.36$ nm.

**Completion of the layer.** With a rough liquid diffusion coefficient of $5\times10^9$ nm²/s, As crosses a distance $R$ in about $8\times10^{-8}$ s, far below the one-second layer period. This does not bound the time for attachment at the step. With the tangent law, the chance that removing a full layer would take the droplet below its equilibrium As content is about $2\times10^{-7}$. The full law has a much lower nucleation rate at such low contents, so this figure overestimates the chance. Each layer also uses 0.26% of the liquid atoms as Ga, which must be replaced to keep the droplet's shape fixed.

These inputs illustrate the size of the effect and do not describe one particular droplet. In particular, As content and driving force were chosen separately, whereas the solubility of GaAs in liquid Ga links them. A regular-solution description of the Ga-As liquidus gives about $0.16$ eV at 1% As, while $0.25$ eV needs about 3.2% As. With the same edge energy, the first choice gives $\beta\approx4.0$ and an ideal late variance of about $0.33$ layers²; the second gives $\beta\approx0.55$ and about $1.9$ layers². The absolute nucleation rate was not calculated either: its prefactor is assumed to give one layer per second at $n_0$, and known attachment kinetics would tie the edge energy to the other inputs. The As content and edge energy are especially uncertain, and a critical nucleus of six pairs strains a continuum edge energy. Real wires break the no-desorption assumption; the assumed loss, together with arrival noise, raises the scatter from $0.26$ to about $0.36$ nm. Differences in radius, local flux or starting time between wires are additional and are not included. These figures describe segments of nominally identical wires counted from a random moment of steady growth; a common starting content roughly halves the bounded part of the variance.

At fixed As fraction, contact angle and driving force, $M/n_0\propto1/R$, so in the ideal model a smaller droplet regulates its growth more strongly. With desorption at a fixed fraction of the incorporated flux, $\kappa$ and $\beta$ both scale as $1/R$, so the estimated variance added per layer, $[\kappa/(\kappa+\beta)]^2$, does not fall with size. The nonlinear model falls only slowly: with the tangent law it gives $0.0062$ at $R=80$ nm, $0.0060$ at $20$ nm and $0.0054$ at $10$ nm. The ideal trend also requires that the droplet can supply a complete layer. Once it cannot, the layer must wait for fresh As and the instantaneous-completion assumption fails. The numerical output lists the remaining values.

## Table of computed values

```
Temperature: 873 K; kT: 0.07523 eV
Wire radius: 20.0 nm; contact angle: 130 deg
Lattice constant: 0.565 nm; layer height: 0.3262 nm
Area per GaAs pair: 0.1382 nm^2
Liquid density: 52.0 atoms/nm^3; As fraction: 0.010
Droplet volume: 68260 nm^3; liquid atoms: 3.5495e+06
As atoms per layer M: 9091
Reference As content n0: 35495 atoms = 3.904 layers
Refill rate: 1.00 layers/s
Driving force: 0.250 eV; edge energy: 0.450 J/m^2
Edge-cost coefficient b: 1.2075 eV
Critical nucleus: 5.832 pairs; barrier: 1.4581 eV
Feedback beta: 1.7884 per layer
Rate factor exp(-beta) after one event: 0.1672
Pair correlation g2(0+): 0.3591
Mean y: -0.2625 layers
Variance of y: 0.32124 layers^2
Period-averaged late count variance: 0.64248 layers^2
Simple form 1/beta+1/12: 0.64248 layers^2
Late ripple range: 0.64243 to 0.64250 layers^2
t=0.5 periods: Var N=0.3602, simulated=0.3607, control=0.501 layers^2
t=1.0 periods: Var N=0.5242, simulated=0.5252, control=1.004 layers^2
t=2.0 periods: Var N=0.6224, simulated=0.6221, control=2.003 layers^2
t=5.0 periods: Var N=0.6423, simulated=0.6430, control=5.006 layers^2
t=10.0 periods: Var N=0.6424, simulated=0.6430, control=9.962 layers^2
Ideal length scatter, 100 layers: 0.261 nm
Poisson length scatter, 100 layers: 3.262 nm
Full nucleation law: rate factor for n0 to n0-M: 0.1068
Full nucleation law: g2(0+): 0.3562
Full nucleation law: late count variance: 0.6334 layers^2
Assumed desorbed/incorporated As at n0: 0.30
Long-time Fano factor from desorption: 0.00601
Weak-desorption estimate of that factor: 0.00672
Fano factor from As4 arrival noise: 0.000440
Variance at 100 layers with both added: 1.287 layers^2
Length scatter with both added: 0.370 nm
Assumed liquid diffusion coefficient: 5.0e+09 nm^2/s
Diffusion time across radius: 8.00e-08 s
Ga used per layer / liquid atoms: 0.00256
Chance that a full layer cannot be paid for: 1.83e-07
```
